# Rocking curves of strained multilayers by closed Riccati steps: test program

```python
"""
Result under test: in symmetric Bragg diffraction the amplitude ratio X of the
reflected to the incident wave, referred to the local lattice phase, obeys
    dX/dz = i (p + q X + r X^2)       (z points into the crystal)
with constant p, q, r in each layer. A closed fractional-linear step carries X
up through a layer; |X|^2 at the surface is the reflectivity.
Symbols: k vacuum wave number (1/nm), s = sin(theta), d plane spacing (nm),
chi0 and chih Fourier coefficients of the susceptibility (centrosymmetric,
origin on an atomic plane), Im chi > 0 for absorption, exp(-i omega t).
A layer is a tuple (chi0, chih, d). Stacks are listed from the substrate up.
The reference is psi'' + k^2 (s^2 + chi(z)) psi = 0 solved plane by plane.
Material numbers are rough round values in the regime of SiGe on Si.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

ARCSEC = np.pi / 180 / 3600
energy_eV = 8000.0
wavelength = const.h * const.c / (energy_eV * const.e) * 1e9
k = 2 * np.pi / wavelength
d_sub = 0.1358
misfit = 0.004
c12_over_c11 = 0.39
strain = misfit * (1 + 2 * c12_over_c11)
silicon = (-15.0e-6 + 0.35e-6j, -8.0e-6 + 0.33e-6j, d_sub)
alloy = (-16.5e-6 + 0.40e-6j, -9.0e-6 + 0.38e-6j, d_sub * (1 + strain))
planes_alloy, planes_si, periods = 74, 221, 3
period = [(alloy, planes_alloy), (silicon, planes_si)]
stack = period * periods
t_alloy, t_si = planes_alloy * alloy[2], planes_si * d_sub
t_period = t_alloy + t_si
s_bragg = wavelength / (2 * d_sub)
theta_bragg = np.arcsin(s_bragg)


def sine(offset_arcsec):
    return np.sin(theta_bragg + np.asarray(offset_arcsec) * ARCSEC)


def coefficients(s, layer):
    chi0, chih, d = layer
    p = -k * chih / (2 * s)
    q = -(k * chi0 / s + 2 * k * s - 2 * np.pi / d)
    return p, q, p


def step(X, p, q, r, t, tangent=np.tan):
    """Carry X upward through thickness t."""
    half = np.sqrt(q * q - 4 * p * r + 0j) * t / 2
    half = np.where(half == 0, 1e-30, half)
    tau = (t / 2) * tangent(half) / half
    return (X - 1j * tau * (2 * p + q * X)) / (1 + 1j * tau * (q + 2 * r * X))


def thick_crystal(s, layer):
    p, q, r = coefficients(s, layer)
    S = np.sqrt(q * q - 4 * p * r + 0j)
    S = np.where(S.imag < 0, -S, S)
    return -(q + S) / (2 * r)


def climb(s, layers, X):
    for layer, planes in layers:
        X = step(X, *coefficients(s, layer), planes * layer[2])
    return X


def cell_matrix(s, layer, slices, start_phase=0.0):
    """Downward transfer of (psi, psi'/(k s)) across one lattice plane."""
    chi0, chih, d = layer
    M = np.broadcast_to(np.eye(2, dtype=complex), (len(s), 2, 2))
    for j in range(slices):
        phase = start_phase + 2 * np.pi * (j + 0.5) / slices
        ratio = np.sqrt(s**2 + chi0 + 2 * chih * np.cos(phase)) / s
        arg = k * s * ratio * d / slices
        c, sn = np.cos(arg), np.sin(arg)
        T = np.empty((len(s), 2, 2), dtype=complex)
        T[:, 0, 0], T[:, 0, 1] = c, sn / ratio
        T[:, 1, 0], T[:, 1, 1] = -ratio * sn, c
        M = T @ M
    return M


def wave_reflection(s, layers, slices, substrate_phase=0.0):
    """Reflected amplitude from the second-order wave equation."""
    values, vectors = np.linalg.eig(
        cell_matrix(s, silicon, slices, substrate_phase))
    decaying = np.argmin(np.abs(values), axis=1)
    v = vectors[np.arange(len(s)), :, decaying][:, :, None]
    cells = {}
    for layer, planes in layers:
        if layer not in cells:
            cells[layer] = cell_matrix(s, layer, slices)
        v = np.linalg.solve(np.linalg.matrix_power(cells[layer], planes), v)
    g = v[:, 1, 0] / (1j * v[:, 0, 0])
    return (1 - g) / (1 + g)


# Perpendicular strain from the minimum of the cubic elastic energy.
e_par = 1 / (1 + misfit) - 1
best = minimize_scalar(
    lambda e: 0.5 * (2 * e_par**2 + e**2)
    + c12_over_c11 * (e_par**2 + 2 * e_par * e),
    bracket=(-0.01, 0.01))
assert abs((1 + misfit) * (1 + best.x) - 1 - strain) < 1e-7

# Closed step against the matrix exponential, with a double root as well.
step_error = 0.0
cases = [coefficients(float(sine(o)), silicon) for o in (-30, 2, 4, 9)]
cases.append((0.002, 0.004, 0.002))
for p, q, r in cases:
    X0, t = 0.3 - 0.2j, 700.0
    v = expm(-1j * t * np.array([[0, -r], [p, q]])) @ np.array([1, X0])
    step_error = max(step_error, abs(step(X0, p, q, r, t) - v[1] / v[0]))
assert step_error < 1e-8

# Attracting fixed point against a 2 mm crystal with nothing below it.
s_fine = sine(np.arange(-60, 60, 0.25))
pqr = coefficients(s_fine, silicon)
thick_error = np.max(np.abs(step(0j, *pqr, 2e6)
                            - thick_crystal(s_fine, silicon)))
assert thick_error < 1e-8

# Uniform crystal split at random: what the test sees and what it misses.
rng = np.random.default_rng(7)
t_uniform, pieces = 5000.0, 1000
cuts = np.sort(rng.uniform(0, t_uniform, pieces - 1))
parts = np.diff(np.concatenate(([0.0], cuts, [t_uniform])))


def split_difference(p, q, r, tangent=np.tan):
    whole = step(0j, p, q, r, t_uniform, tangent)
    X = np.zeros(len(s_fine), dtype=complex)
    for t in parts:
        X = step(X, p, q, r, t, tangent)
    return np.max(np.abs(X - whole)), np.max(np.abs(whole)**2)


split_error, split_peak = split_difference(*pqr)
kin_error, kin_peak = split_difference(pqr[0], pqr[1], 0.0)
bad_error, _ = split_difference(*pqr, tangent=lambda x: x)
assert split_error < 1e-9 and split_peak < 1
assert kin_error < 1e-9 and kin_peak > 1
assert bad_error > 0.05

# Width of total reflection without absorption (a trace picks the branch).
fine_step = 0.001
lossless = (silicon[0].real + 1e-13j, silicon[1].real + 0j, d_sub)
s_plateau = sine(np.arange(-5, 12, fine_step))
plateau = fine_step * np.sum(
    np.abs(thick_crystal(s_plateau, lossless))**2 > 0.999)
darwin = 2 * abs(silicon[1].real) / np.sin(2 * theta_bragg) / ARCSEC
assert abs(plateau / darwin - 1) < 0.01

# Full rocking curve against the wave equation. Neglected terms are of
# relative order chi/s^2. The error they cause in X is largest near the upper
# edge of total reflection.
offsets = np.concatenate((np.arange(-1500, 601, 2.0),
                          np.arange(-10, 20, 0.05)))
s_all = sine(offsets)
X_all = climb(s_all, stack, thick_crystal(s_all, silicon))
wave_all = wave_reflection(s_all, stack, 512)
wave_shift = np.max(np.abs(wave_all - wave_reflection(s_all, stack, 256)))
wave_error = np.abs(X_all - wave_all)
far_error = np.max(wave_error[np.abs(offsets) > 50])
assert wave_shift < 1e-3
assert np.max(wave_error) < 1e-3
assert far_error < 3e-4

# Displaced interface: substrate lattice phase ahead by a quarter plane.
jump = np.pi / 2
s_jump = sine(np.arange(-20, 25, 0.1))
film = [(silicon, 2000)]
X_sub = thick_crystal(s_jump, silicon)
X_jump = climb(s_jump, film, X_sub * np.exp(-1j * jump))
jump_error = np.max(np.abs(
    X_jump - wave_reflection(s_jump, film, 512, jump)))
jump_effect = np.max(np.abs(
    np.abs(X_jump)**2 - np.abs(climb(s_jump, film, X_sub))**2))
assert jump_error < 1e-3 and jump_effect > 0.01

# Continuous strain gradient: midpoint slices against an adaptive solver.
s_mid, t_grade = s_bragg * (1 - strain / 2), 100.0


def graded_layer(height):
    return silicon[0], silicon[1], d_sub / (1 - strain * height / t_grade)


def riccati_up(height, X):
    p, q, r = coefficients(s_mid, graded_layer(height))
    return -1j * (p + q * X + r * X * X)


X_start = complex(thick_crystal(s_mid, silicon))
graded = solve_ivp(riccati_up, (0, t_grade), [X_start], method="DOP853",
                   rtol=1e-11, atol=1e-14).y[0, -1]
grade_errors = []
for n in (100, 200):
    X = X_start
    for j in range(n):
        layer = graded_layer((j + 0.5) * t_grade / n)
        X = step(X, *coefficients(s_mid, layer), t_grade / n)
    grade_errors.append(abs(X - graded))
grade_ratio = grade_errors[0] / grade_errors[1]
assert 3.7 < grade_ratio < 4.3


# Satellite law against the peaks of a long stack without substrate.
def satellite(m):
    chi_t = alloy[0].real * t_alloy + silicon[0].real * t_si
    planes = planes_alloy + planes_si
    return brentq(lambda s: 2 * k * s * t_period + k * chi_t / s
                  - 2 * np.pi * (planes + m), 0.9 * s_bragg, 1.1 * s_bragg)


spacing = wavelength / (2 * t_period)
satellite_error = 0.0
for m in (-1, 0, 1):
    s_win = satellite(m) + spacing * np.linspace(-0.3, 0.3, 3001)
    R_win = np.abs(climb(s_win, period * 40, 0j))**2
    miss = abs(s_win[np.argmax(R_win)] - satellite(m)) / spacing
    satellite_error = max(satellite_error, miss)
assert satellite_error < 0.02

# Worked example: main peak and satellites.
peak_step = 0.02
peak_offsets = np.arange(-60, 70, peak_step)
s_peak = sine(peak_offsets)
R_peak = np.abs(climb(s_peak, stack, thick_crystal(s_peak, silicon)))**2
i_peak = int(np.argmax(R_peak))
fwhm = peak_step * np.sum(R_peak > R_peak[i_peak] / 2)

sat_s = np.array([satellite(m) for m in (-1, 0, 1)])
sat_offset = (np.arcsin(sat_s) - theta_bragg) / ARCSEC
sat_R = np.abs(climb(sat_s, stack, thick_crystal(sat_s, silicon)))**2
sat_wave = np.abs(wave_reflection(sat_s, stack, 512))**2
assert np.max(np.abs(sat_R / sat_wave - 1)) < 0.03
window = np.arange(sat_offset[0] - 145, sat_offset[0] + 145, 0.5)
s_w = sine(window)
R_w = np.abs(climb(s_w, stack, thick_crystal(s_w, silicon)))**2
i_w = int(np.argmax(R_w))
s_one = s_w[i_w]

# Neglected: photon-energy spread behind a typical crystal monochromator.
relative_bandwidth = 1.3e-4
blur = relative_bandwidth * np.tan(theta_bragg) / ARCSEC
sigma_blur = blur / np.sqrt(8 * np.log(2))
weight = np.exp(-0.5 * ((peak_offsets - peak_offsets[i_peak])
                        / sigma_blur)**2)
blurred_peak = np.sum(weight * R_peak) / np.sum(weight)

# Neglected: wafer curvature, from force and moment balance (lengths in mm).
wafer, beam = 0.5, 1.0
t_misfit = periods * t_alloy * 1e-6
H = wafer + t_misfit
load = misfit * t_misfit
_, curvature = np.linalg.solve(
    np.array([[H, H**2 / 2], [H**2 / 2, H**3 / 3]]),
    np.array([load, load * (H - t_misfit / 2)]))
assert abs(curvature / (6 * load / wafer**2) - 1) < 1e-3
curvature_blur = curvature * beam / s_bragg / ARCSEC

# Sensitivity to thermal vibration: one more thermal factor on chih, whose
# rough values above already include vibration. Rough B factor in nm^2.
B_factor = 0.005
damping = np.exp(-B_factor / (4 * d_sub**2))
warm = {a: (a[0], a[1] * damping, a[2]) for a in (silicon, alloy)}
warm_stack = [(warm[a], n) for a, n in stack]
R_warm = abs(climb(s_one, warm_stack,
                   thick_crystal(s_one, warm[silicon])))**2

# Neglected: interdiffusion, an error-function profile cut into slices.
sigma_mix = 1.0


def mixed_reflectivity(target_slice):
    bottom, top = -10.0, periods * t_period
    n = int(round((top - bottom) / target_slice))
    dz = (top - bottom) / n
    X = thick_crystal(s_one, silicon)
    for y in bottom + dz * (np.arange(n) + 0.5):
        c = sum(0.5 * (erf((y - j * t_period) / (2**0.5 * sigma_mix))
                       - erf((y - j * t_period - t_alloy)
                             / (2**0.5 * sigma_mix)))
                for j in range(periods))
        layer = tuple(a + c * (b - a) for a, b in zip(silicon, alloy))
        X = step(X, *coefficients(s_one, layer), dz)
    return abs(X)**2


R_mixed, R_mixed_coarse = mixed_reflectivity(0.25), mixed_reflectivity(0.5)
mix_shift = abs(R_mixed_coarse / R_mixed - 1)
assert mix_shift < 0.01

# Neglected: misfit dislocations, equilibrium critical thickness for
# 60-degree dislocations (line tension against misfit force).
burgers = 4 * d_sub / np.sqrt(2)
poisson = c12_over_c11 / (1 + c12_over_c11)


def critical_thickness(f):
    A = burgers * (1 - poisson / 4) / (8 * np.pi * f * (1 + poisson) * 0.5)
    return brentq(lambda t: t - A * (np.log(t / burgers) + 1), burgers, 1e5)


mean_misfit = misfit * t_alloy / t_period
hc_layer = critical_thickness(misfit)
hc_stack = critical_thickness(mean_misfit)
assert t_alloy < hc_layer and periods * t_period < hc_stack

print(f"photon energy {energy_eV:.0f} eV, wavelength {wavelength:.5f} nm")
print(f"substrate spacing {d_sub:.4f} nm, alloy {alloy[2]:.6f} nm")
print(f"misfit {misfit:.4f}, C12/C11 {c12_over_c11:.2f}")
print(f"perpendicular strain against substrate {strain:.5f}")
print(f"Si chi0 {silicon[0]:.3e}, chih {silicon[1]:.3e}")
print(f"alloy chi0 {alloy[0]:.3e}, chih {alloy[1]:.3e}")
print(f"planes: alloy {planes_alloy}, Si {planes_si}; periods {periods}")
print(f"thickness: alloy {t_alloy:.3f} nm, Si {t_si:.3f} nm")
print(f"period {t_period:.3f} nm, stack {periods * t_period:.2f} nm")
print(f"substrate Bragg angle {np.degrees(theta_bragg):.4f} deg")
print(f"closed step minus matrix exponential {step_error:.1e}")
print(f"2 mm crystal minus fixed point {thick_error:.1e}")
print(f"split crystal {t_uniform:.0f} nm, pieces {pieces}")
print(f"split error, full theory {split_error:.1e}")
print(f"peak reflectivity, full theory {split_peak:.4f}")
print(f"split error, kinematic (r=0) {kin_error:.1e}")
print(f"peak reflectivity, kinematic {kin_peak:.4f}")
print(f"split error, truncated tangent {bad_error:.3f}")
print(f"lossless plateau: curve {plateau:.3f}, law {darwin:.3f} arcsec")
print(f"max sampled amplitude error against wave eq. {np.max(wave_error):.1e}")
print(f"same, beyond 50 arcsec from Bragg {far_error:.1e}")
print(f"wave eq. shift, 256 to 512 slices {wave_shift:.1e}")
print(f"quarter-plane jump: amplitude error {jump_error:.1e}")
print(f"quarter-plane jump: reflectivity change {jump_effect:.3f}")
print(f"graded strain error, 100 slices {grade_errors[0]:.2e}")
print(f"graded strain error, 200 slices {grade_errors[1]:.2e}")
print(f"graded strain error ratio {grade_ratio:.3f}")
print(f"satellite law error / spacing, 40 periods {satellite_error:.4f}")
print(f"main peak offset {peak_offsets[i_peak]:.2f} arcsec")
print(f"main peak reflectivity {R_peak[i_peak]:.4f}")
print(f"main peak full width at half maximum {fwhm:.2f} arcsec")
for m, o, R, W in zip((-1, 0, 1), sat_offset, sat_R, sat_wave):
    print(f"order {m:+d}: {o:.1f} arcsec, R {R:.4e}, wave eq. {W:.4e}")
print(f"order -1 actual maximum {window[i_w]:.1f} arcsec, R {R_w[i_w]:.4e}")
print(f"specular amplitude |chi0|/(4 s^2) "
      f"{abs(silicon[0]) / (4 * s_bragg**2):.2e}")
print(f"relative energy bandwidth (rough) {relative_bandwidth:.1e}")
print(f"bandwidth blur {blur:.2f} arcsec")
print(f"main peak after bandwidth blur {blurred_peak:.4f}")
print(f"wafer {wafer:.1f} mm, beam {beam:.1f} mm")
print(f"curvature radius {1e-3 / curvature:.0f} m")
print(f"curvature blur {curvature_blur:.2f} arcsec")
print(f"thermal B factor (rough) {B_factor:.3f} nm^2")
print(f"thermal factor on chih {damping:.4f}")
print(f"order -1 ratio with extra thermal factor {R_warm / R_w[i_w]:.4f}")
print(f"interdiffusion sigma {sigma_mix:.1f} nm")
print(f"order -1 ratio with interdiffusion {R_mixed / R_w[i_w]:.4f}")
print(f"relative shift, 0.5 to 0.25 nm slices {mix_shift:.1e}")
print(f"critical thickness, one alloy layer {hc_layer:.1f} nm")
print(f"mean misfit {mean_misfit:.5f}, critical stack {hc_stack:.1f} nm")
print("success")
```

Output:

```
photon energy 8000 eV, wavelength 0.15498 nm
substrate spacing 0.1358 nm, alloy 0.136767 nm
misfit 0.0040, C12/C11 0.39
perpendicular strain against substrate 0.00712
Si chi0 -1.500e-05+3.500e-07j, chih -8.000e-06+3.300e-07j
alloy chi0 -1.650e-05+4.000e-07j, chih -9.000e-06+3.800e-07j
planes: alloy 74, Si 221; periods 3
thickness: alloy 10.121 nm, Si 30.012 nm
period 40.133 nm, stack 120.40 nm
substrate Bragg angle 34.7934 deg
closed step minus matrix exponential 1.7e-16
2 mm crystal minus fixed point 3.6e-09
split crystal 5000 nm, pieces 1000
split error, full theory 4.8e-15
peak reflectivity, full theory 0.7368
split error, kinematic (r=0) 5.0e-15
peak reflectivity, kinematic 1.7873
split error, truncated tangent 0.483
lossless plateau: curve 3.521, law 3.521 arcsec
max sampled amplitude error against wave eq. 9.0e-05
same, beyond 50 arcsec from Bragg 2.0e-05
wave eq. shift, 256 to 512 slices 1.7e-04
quarter-plane jump: amplitude error 5.0e-05
quarter-plane jump: reflectivity change 0.064
graded strain error, 100 slices 3.47e-06
graded strain error, 200 slices 8.67e-07
graded strain error ratio 4.000
satellite law error / spacing, 40 periods 0.0002
main peak offset 1.64 arcsec
main peak reflectivity 0.9638
main peak full width at half maximum 3.70 arcsec
order -1: -736.2 arcsec, R 1.7090e-04, wave eq. 1.7081e-04
order +0: -252.0 arcsec, R 9.1503e-04, wave eq. 9.1474e-04
order +1: 232.9 arcsec, R 3.9228e-04, wave eq. 3.9249e-04
order -1 actual maximum -742.7 arcsec, R 1.7195e-04
specular amplitude |chi0|/(4 s^2) 1.15e-05
relative energy bandwidth (rough) 1.3e-04
bandwidth blur 18.63 arcsec
main peak after bandwidth blur 0.1981
wafer 0.5 mm, beam 1.0 mm
curvature radius 343 m
curvature blur 1.05 arcsec
thermal B factor (rough) 0.005 nm^2
thermal factor on chih 0.9345
order -1 ratio with extra thermal factor 0.8732
interdiffusion sigma 1.0 nm
order -1 ratio with interdiffusion 1.0153
relative shift, 0.5 to 0.25 nm slices 1.8e-04
critical thickness, one alloy layer 29.7 nm
mean misfit 0.00101, critical stack 153.9 nm
success
```
